\section*{When Large Level Spacings Suppress One-Phonon Relaxation in Quantum Dots}

\section{One orbital and one plane wave}

Take an electron in a one-dimensional parabolic well. Its two lowest orbitals are
\begin{equation}
\psi_0(x)=\frac{e^{-x^2/(2l^2)}}{\pi^{1/4}l^{1/2}},\qquad
\psi_1(x)=\frac{\sqrt2\,x}{l}\,\psi_0(x).
\end{equation}
A sound wave of wavevector $q$ acts on the electron through a potential proportional to $e^{iqx}$. It can move the electron from $\psi_1$ to $\psi_0$ only as far as the form factor $M(q)=\int\psi_0e^{iqx}\psi_1\,dx$ allows.

First find the transform of the density $\psi_0^2$. Completing the square,
\begin{equation}
-\frac{x^2}{l^2}+iqx=-\frac{1}{l^2}\Bigl(x-\frac{iql^2}{2}\Bigr)^2-\frac{q^2l^2}{4},
\end{equation}
and the shifted Gaussian integrates to the same value as the unshifted one, so $\int\psi_0^2e^{iqx}dx=e^{-q^2l^2/4}$. The factor $x$ in $\psi_1$ is supplied by $-i\,d/dq$:
\begin{equation}
M(q)=\frac{\sqrt2}{l}\Bigl(-i\frac{d}{dq}\Bigr)e^{-q^2l^2/4}
=\frac{iql}{\sqrt2}\,e^{-q^2l^2/4},\qquad
|M|^2=\frac{q^2l^2}{2}\,e^{-q^2l^2/2}.
\label{eq:M}
\end{equation}

For $ql\ll1$ the wave is nearly uniform across the dot, and a uniform potential cannot connect orthogonal states. For $ql\gg1$ it oscillates many times within a smooth product of orbitals, and the contributions cancel. The maximum lies at $ql=\sqrt2$. The crossover is therefore at a wavelength of order $2\pi l$, not $l$.

Momentum space shows the cause. The factor $e^{iqx}$ shifts the momentum distribution of $\psi_1$ by $\hbar q$. Both distributions have width of order $\hbar/l$, and the product of their Gaussians has the exponent
\begin{equation}
-\frac{k^2l^2}{2}-\frac{(k-q)^2l^2}{2}=-\Bigl(k-\frac q2\Bigr)^2l^2-\frac{q^2l^2}{4}.
\end{equation}
The last term is the suppression: the orbitals hold too little momentum to balance that of the phonon.

\section{Why a large spacing demands a large momentum}

An acoustic phonon that carries away the whole level spacing $\Delta$ has $q=\Delta/(\hbar c)$, where $c$ is the speed of sound. In a parabolic well of frequency $\omega_0=\Delta/\hbar$ and effective mass $m$, the length is $l^2=\hbar/(m\omega_0)=\hbar^2/(m\Delta)$. Hence
\begin{equation}
q^2l^2=\frac{\Delta^2}{\hbar^2c^2}\,\frac{\hbar^2}{m\Delta}=\frac{\Delta}{mc^2}.
\end{equation}
A larger spacing shrinks the dot, but it shortens the phonon wavelength faster.

For rough GaAs values, $m=0.067$ electron masses and $c=5000$ m/s, one finds $mc^2=9.52\ \mu$eV. At $\Delta=1$ meV this gives $q^2l^2=1000/9.52\approx105$ and $ql\approx10.2$. The light mass and the slow sound put an ordinary spacing deep in the suppressed regime.

The law depends on what is held fixed. At fixed $l$, which a parabolic well allows only if $m\Delta$ is kept constant but which describes the thickness of the flat dot below, the suppression is Gaussian in the spacing, $\exp[-\Delta^2l^2/(2\hbar^2c^2)]$. When $l$ follows $\Delta$ as above, it is a simple exponential, $\exp[-\Delta/(2mc^2)]$.

\section{The rate in an isotropic dot}

In three dimensions let the lateral length be $l$ and the vertical length $h$, with the excitation along $x$. The orbitals factorize, and the two unexcited directions each contribute a ground-state transform:
\begin{equation}
|M|^2=\frac{q_x^2l^2}{2}\exp\Bigl[-\frac{(q_x^2+q_y^2)l^2}{2}-\frac{q_z^2h^2}{2}\Bigr].
\label{eq:M3}
\end{equation}

Consider one electron, bulk longitudinal phonons with $\omega=cq$, and the deformation coupling $D\,\nabla\!\cdot\mathbf u$, where $\mathbf u$ is the displacement. In a crystal of volume $V$ and density $\rho$, one mode has squared displacement amplitude $\hbar/(2\rho Vcq)$. The divergence multiplies this by $q^2$, so the squared coupling is $D^2\hbar q/(2\rho cV)$. With $k$ the integration variable and $\delta(\Delta-\hbar ck)=\delta(k-q)/(\hbar c)$, the golden rule at zero temperature gives
\begin{align}
\Gamma&=\frac{2\pi}{\hbar}\int\frac{k^2dk\,d\Omega}{8\pi^3}\,
\frac{D^2\hbar k}{2\rho c}\,|M|^2\,\frac{\delta(k-q)}{\hbar c}\nonumber\\
&=\frac{D^2q^3}{8\pi^2\rho\hbar c^2}\int d\Omega\,|M|^2 .
\label{eq:golden}
\end{align}

For $h=l$ the exponential in (\ref{eq:M3}) is the same in all directions, and $\int q_x^2d\Omega=4\pi q^2/3$. Therefore
\begin{equation}
\Gamma_{\rm iso}=\frac{D^2q^5l^2}{12\pi\rho\hbar c^2}\,e^{-q^2l^2/2}
=\frac{D^2\Delta^4}{12\pi\rho\hbar^4mc^7}\,e^{-\Delta/(2mc^2)},
\end{equation}
where the second form uses $q^5l^2=q^3(q^2l^2)$. Setting the logarithmic derivative to zero, $4/\Delta=1/(2mc^2)$, puts the maximum at $\Delta=8mc^2=76\ \mu$eV.

With $D=7$ eV and $\rho=5300$ kg/m$^3$, the rate there is $4.3\times10^6$ s$^{-1}$. At 1 meV the exponent is 52.5 and the rate is $1.1\times10^{-10}$ s$^{-1}$. This value belongs to the model: the cubic elastic constants of GaAs raise it about a hundredfold, a Gaussian-shaped well 10 meV deep along each axis gives $8\times10^{-9}$ s$^{-1}$, an equally deep and smooth but flat-bottomed well, $V\propto1-e^{-(x/a)^4}$, gives $1\times10^{-2}$ s$^{-1}$, and a cubic box with hard walls gives $2\times10^4$ s$^{-1}$, all at the same spacing. Piezoelectric coupling, also present in GaAs, does not remove the suppression in this dot, because its rate contains the same $|M|^2$: at 1 meV it adds 15\% to the deformation rate, or nearly 50\% with the cubic elastic constants. It does dominate at small spacing: with the parameters of the table below it gives $1.1\times10^8$ s$^{-1}$ at $76\ \mu$eV, and the summed rate peaks near $15\ \mu$eV. These are zero-temperature values: at 1 K stimulated emission multiplies the rate by 1.7 at $76\ \mu$eV and by 6 at $15\ \mu$eV, where $\hbar\Gamma$ then reaches 15\% of the spacing and the golden rule is only rough.

\section{Small one-phonon rate, shorter lifetime}

The tiny one-phonon rate at 1 meV is not the inverse lifetime. Two phonons can share the energy and leave with nearly opposite momenta $\hbar\mathbf q_1$ and $\hbar\mathbf q_2$. The electron then needs to absorb only the small total recoil, $\mathbf Q=\mathbf q_1+\mathbf q_2$ with $Q\sim1/l$.

The price is a virtual state. After the first emission the electron has a kinetic energy of about $E=\hbar^2q_1^2/(2m)$. With $q_1=q/2$,
\begin{equation}
\frac{E}{\Delta}=\frac{\hbar^2q^2}{8m\Delta}=\frac{q^2l^2}{8}\approx13.1,
\end{equation}
so $E\approx13$ meV. Since $E\gg\Delta$, replace each energy denominator by $-E$. The sum over virtual states then closes, $\sum_n|n\rangle\langle n|=1$, and the two orders of emission add to an amplitude of magnitude $2g^2|M(\mathbf Q)|/E$. Here $g^2=G/V$ and $G=D^2\hbar q_1/(2\rho c)$.

This replacement can be checked along one axis, with equal phonon energies and $Q=0.5/l$. The explicit sum over oscillator states is 1.10 times the simple amplitude.

Two more factors are needed. Because $q_2\approx q_1$, energy conservation leaves the phase space
\begin{equation}
\int\frac{d^3q_1}{8\pi^3}\,\delta(\Delta-2\hbar cq_1)
=\frac{4\pi q_1^2}{8\pi^3\,2\hbar c}=\frac{q_1^2}{4\pi^2\hbar c}.
\end{equation}
Parseval's theorem turns the sum over recoils into an overlap of densities. Since $\psi_0^4=\pi^{-3}l^{-6}e^{-2r^2/l^2}$ integrates to $(2\pi l^2)^{-3/2}$ and has mean $x^2=l^2/4$,
\begin{equation}
\int\frac{d^3Q}{8\pi^3}|M(\mathbf Q)|^2=\int\frac{2x^2}{l^2}\psi_0^4\,d^3r
=\frac{1}{2(2\pi)^{3/2}l^3}.
\end{equation}
A factor $1/2$ avoids counting each pair twice, so
\begin{align}
\Gamma_2&\sim\frac{2\pi}{\hbar}\,\frac12\,\frac{4G^2}{E^2}\,
\frac{q_1^2}{4\pi^2\hbar c}\,\frac{1}{2(2\pi)^{3/2}l^3}\nonumber\\
&=\frac{G^2q_1^2}{(2\pi)^{5/2}\hbar^2cE^2l^3}.
\end{align}
No exponential remains. At 1 meV this is about $4\times10^3$ s$^{-1}$; the full three-dimensional sum over virtual states gives $5\times10^3$ s$^{-1}$. This counts the deformation coupling alone, taken to second order. Adding piezoelectric coupling, with transverse and mixed pairs, raises the same estimate to about $2\times10^4$ s$^{-1}$. These are order-of-magnitude values, yet far above the one-phonon rate. The form factor closes one channel and leaves others open.

\section{A flat dot escapes through its thin side}

Many real dots are much thinner than they are wide. Their phonons can leave almost along $z$, where the orbital is narrow and holds large momenta.

Let $\mu=\cos\theta$. The azimuthal integral of $\cos^2\phi$ is $\pi$. Writing $\mu^2=1-(1-\mu^2)$ in the vertical exponent gives
\begin{equation}
\int d\Omega\,|M|^2=\frac{\pi q^2l^2}{2}\,e^{-q^2h^2/2}
\int_{-1}^{1}(1-\mu^2)e^{-a(1-\mu^2)}d\mu,\qquad
a=\frac{q^2(l^2-h^2)}{2}.
\end{equation}
For $a\gg1$ only the ends $\mu=\pm1$ matter. At a distance $t$ from an end, $1-\mu^2\approx2t$, so each end gives $\int_0^\infty2t\,e^{-2at}dt=1/(2a^2)$ and the pair gives $1/a^2$. For $h\ll l$ this is $4/(q^4l^4)$, and the angular integral becomes $2\pi e^{-q^2h^2/2}/(q^2l^2)$. Equation (\ref{eq:golden}) then yields
\begin{equation}
\Gamma_{\rm flat}\approx\frac{D^2q}{4\pi\rho\hbar c^2l^2}\,e^{-q^2h^2/2}
=\frac{D^2m\Delta^2}{4\pi\rho\hbar^4c^3}\,
\exp\Bigl[-\frac{\Delta^2h^2}{2\hbar^2c^2}\Bigr].
\label{eq:flat}
\end{equation}

The lateral mismatch now costs a power instead of an exponential, because it merely confines emission to cones of angle of order $1/(ql)$. At fixed $h$ this rate grows as $\Delta^2$ until the thickness intervenes. The law needs $ql\gg1$: for the example below it lies within 12\% of the full integral from 0.2 to 1 meV, is 26\% low at 0.1 meV, and is four times too high at 0.01 meV. It also needs $h\ll l$, which weakens as $l$ shrinks: it is 8\% low at 5 meV and 15\% low at 10 meV. Its maximum follows from $2/\Delta=\Delta h^2/(\hbar c)^2$, that is, $qh=\sqrt2$.

Take $h=3$ nm and $\Delta=1$ meV. Then $l=33.7$ nm, $q=0.304$ nm$^{-1}$ and the wavelength is 20.7 nm, shorter than $l$. Yet $qh=0.912$, and the vertical factor is $e^{-0.415}=0.660$. In SI units, with $D=1.12\times10^{-18}$ J, equation (\ref{eq:flat}) reads
\begin{equation}
\Gamma\approx\frac{(1.12\times10^{-18})^2(3.04\times10^8)(0.660)}
{4\pi(5300)(1.055\times10^{-34})(5000)^2(3.372\times10^{-8})^2}
\approx1.26\times10^9\ {\rm s}^{-1}.
\end{equation}
The full angular integral gives $1.31\times10^9$ s$^{-1}$, a lifetime of 0.76 ns. The cubic elastic constants of GaAs, in place of one sound speed, give 0.68 ns. The lifetime scales as $1/D^2$, and larger values of $D$ are also in use for GaAs: 8.6 eV gives 0.51 ns and 13.5 eV gives 0.21 ns. The dot is taken as circular; at the same spacing along $x$, a confinement frequency along $y$ twice or four times as large gives 0.54 or 0.37 ns. While the electron is excited, it feeds heat to the lattice at the mean rate $\Delta\,\Gamma\approx210$ fW. The numerical maximum is at 1.56 meV, where $qh=1.418$. The cubic elastic constants, or hard walls of the same rms thickness, move it to 1.48 meV.

\section{Which parts survive in a real dot}

The Gaussian tail belongs to parabolic confinement. Between hard walls a distance $w$ apart, the ground-state density is $[1+\cos(2\pi z/w)]/w$. With $u=q_zw/2$ its transform is
\begin{align}
&\frac{\sin u}{u}+\frac12\Bigl[\frac{\sin(u+\pi)}{u+\pi}+\frac{\sin(u-\pi)}{u-\pi}\Bigr]\nonumber\\
&\quad=\sin u\Bigl[\frac1u-\frac{u}{u^2-\pi^2}\Bigr]
=\frac{\sin u}{u(1-u^2/\pi^2)}.
\end{align}
At large $u$ its square has an envelope proportional to $u^{-6}$: a power law. The table compares flat dots whose vertical profiles have the same rms thickness, which requires $w=11.7$ nm. The piezoelectric column uses the Gaussian profile, the dot normal along [001], a coupling field of 1.4 V/nm and a transverse sound speed of 3000 m/s. The cubic elastic constants of GaAs raise its entries by about 40\% at 1 meV and by a factor of 2 at 2 meV; at 5 meV they lower it by 25\% and the Gaussian entry by a factor of 2.6.

\begin{center}
\begin{tabular}{cccc}
$\Delta$ & Gaussian & hard walls & piezoelectric\\
(meV) & (s$^{-1}$) & (s$^{-1}$) & (s$^{-1}$)\\
\hline
0.1 & $2.6\times10^7$ & $2.6\times10^7$ & $9.2\times10^8$\\
0.3 & $1.8\times10^8$ & $1.8\times10^8$ & $2.8\times10^8$\\
1 & $1.3\times10^9$ & $1.3\times10^9$ & $2.9\times10^7$\\
2 & $1.5\times10^9$ & $1.3\times10^9$ & $7.9\times10^5$\\
5 & $1.6\times10^6$ & $3.4\times10^6$ & $12$\\
10 & $2\times10^{-7}$ & $5\times10^5$ & $1\times10^{-13}$
\end{tabular}
\end{center}

At fixed rms thickness the shape of the vertical profile changes the rate by less than 3\% at 1 meV for the profiles considered here. At 2 meV hard walls lower it by 15\%, while one-sided heterojunction profiles raise it by about 10 to 40\%. At 10 meV it changes the deformation rate by twelve orders of magnitude, so the Gaussian value there describes the chosen orbital, not a device.

With $D=7$ eV, piezoelectric emission exceeds the deformation rate at the two smallest spacings. The crossing lies at 0.35 meV and moves down to 0.30 meV for 8.6 eV and to 0.23 meV for 13.5 eV; a coupling field of 1.2 instead of 1.4 V/nm lowers each value by about 10\%. Its coupling lacks the factor $q$ of the deformation coupling, which favours it at long wavelength. It also vanishes for phonons travelling along [001], the direction into which a large $ql$ forces the emission. The two longitudinal couplings are a quarter cycle out of phase, so their rates add. The $\Delta^2$ rise thus belongs to the deformation part. For 7 and 8.6 eV the summed rate falls between 0.1 and 0.3 meV before it rises; for 13.5 eV it changes by only about 5\%, downward with isotropic and upward with cubic sound speeds.

The parameters are roughly those of an electron in a gate-defined GaAs dot formed in a narrow quantum well, with a spacing near 1 meV. Between barriers of 0.25 eV the rms thickness of 2.1 nm needs a well about 8 nm wide; a well 12 nm wide has 2.8 nm and a deformation lifetime of about 1.05 ns. A dot at a single heterojunction is usually thicker: a Fang--Howard profile for sheet densities of 1 to $4\times10^{11}$ cm$^{-2}$ has an rms thickness of 6 to 10 nm instead of 2.1 nm. Its deformation lifetime at 1 meV is then 5 to 33 ns, and the maximum of the deformation rate moves down to about 0.4--0.6 meV; with piezoelectric emission added, the summed rate shows no clear maximum there. These values omit depletion charge; $5\times10^{10}$ cm$^{-2}$ of it shortens the lifetime to 4 to 10 ns. The Fang--Howard form overstates the thickness: a self-consistent one-subband solution with a hard interface gives 4 to 22 ns without and 3 to 6 ns with this charge. Where the gas is depleted around the electron and only 2 to $5\times10^{10}$ cm$^{-2}$ of depletion charge binds it, the lifetime is 13 to 100 ns. For the thin dot at 1 meV and 4 K, stimulated emission raises the rate by 6\%, and piezoelectric emission adds 2 to 3\%. At the same temperature the zero-temperature entries of the table are multiplied by 1.7 at 0.3 meV and by 4 at 0.1 meV. These factors count emission only. Absorption into higher lateral levels also empties the excited level; with it the total escape rate at 4 K is 1.2, about 4 and more than ten times the zero-temperature rate at 1, 0.3 and 0.1 meV. The vertical zero-point energy, 63 meV, is 4\% of the band gap, which suggests a mass correction of similar size. At 1 meV the level broadening $\hbar\Gamma$ is about $10^{-3}$ of the spacing, consistent with the golden rule; at 0.1 meV it is 0.6\% at zero temperature and about 7\% at 4 K.

Real devices break the assumption of a Gaussian vertical profile, since their interfaces are abrupt. With hard walls the rate at 1 meV moves by about 1\%. At larger spacings the factor $\sin^2u$ makes the hard-wall rate oscillate. It nearly vanishes at $u=2\pi$, which for emission along $z$ means $q=4\pi/w$, or about 3.5 meV. The doubling at 5 meV in the table is thus one point of an oscillation, not a trend. The oscillation does not need abrupt interfaces: a smooth quartic well of the same rms thickness has its first dip near 4.15 meV. Finite barriers of 0.25 eV with a barrier mass of 0.092 electron masses, at the same rms thickness, move the dip to about 3.75 meV (3.95 meV for equal masses) and give ten times the Gaussian rate at 5 meV; a one-sided triangular well shows no dip between 1 and 10 meV. At 10 meV the bending of the phonon dispersion also counts. The frequency at given $q$ is lower, so a larger $q$ is needed. With $a_0$ the lattice constant, a chain of spacing $a_0/2$ lowers the frequency by 3\% and the Gaussian rate by a factor of about 14; a chain of spacing $a_0/4$, that of the atomic planes along [001], gives 0.8\% and a factor of about 2. The sound speed matters more: 4730 m/s, close to the value along [001], instead of 5000 m/s lowers the Gaussian rate at 10 meV about a hundredfold, though it changes the rate at 1 meV by only 12\%. The phonons were taken as bulk waves, but a gate-defined dot lies close below a surface, and the wave reflected there interferes with emission along $z$. For a flat, bare surface the deformation rate at 1 meV oscillates with depth, between about 0.1 and 1.9 times the bulk value at 40 to 70 nm and between 0.3 and 1.7 times at 90 to 120 nm. Metal gates also screen the piezoelectric potential, which the table leaves unscreened: a grounded plane 40 to 100 nm away, with its acoustic reflection ignored, changes the piezoelectric rate by about $-20$ to $+50$\% between 0.1 and 0.3 meV and lowers it to 0.2--0.7 of its value at 0.03 meV. Optical phonons, other electrons, photon emission and two-phonon emission in the flat dot are left out, so the table gives one-phonon acoustic rates, not total lifetimes at large spacing. Photon emission alone, with dipole $el/\sqrt2$ in bulk GaAs, has a rate of about $8\times10^2$ s$^{-1}$ at 1 meV and $8\times10^4$ s$^{-1}$ at 10 meV.

For slow one-phonon relaxation, a large lateral $ql$ is therefore not enough. The wavelength must also be short compared with $2\pi h$ along the thinnest direction, and the confinement must be smooth enough, in every direction, to keep the high-momentum tail small: hard lateral walls with the Gaussian vertical profile raise the rate at 10 meV from $2\times10^{-7}$ to about $6\times10^3$ s$^{-1}$ for a square box and $1\times10^3$ s$^{-1}$ for a circular one. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical GaAs values)
effective mass = 0.067 electron masses
sound speeds: longitudinal 5000 m/s, transverse 3000 m/s
density = 5300 kg/m^3; deformation potential = 7.0 eV
piezoelectric field constant = 1.4 V/nm
vertical length h = 3.0 nm; level spacing = 1.0 meV
lattice constant = 0.565 nm; band gap = 1.5 eV
EXAMPLE AT THE CHOSEN SPACING
m c^2 = 9.52 micro-eV
lateral length l = 33.72 nm
phonon wavevector q = 0.3039 1/nm
phonon wavelength = 20.68 nm
q l = 10.25; q h = 0.912 (dimensionless)
isotropic exponent q^2 l^2/2 = 52.50
isotropic factor exp(-q^2 l^2/2) = 1.58e-23
flat-dot exponent q^2 h^2/2 = 0.415
flat-dot factor exp(-q^2 h^2/2) = 0.660
isotropic one-phonon rate = 1.11e-10 1/s
flat-dot rate, full angular integral = 1.309e+09 1/s
flat-dot rate, simple law = 1.263e+09 1/s
flat-dot lifetime = 0.764 ns
heat power while excited = 209.8 fW
MAXIMA OF THE DEFORMATION RATE
isotropic dot: spacing = 76.2 micro-eV
isotropic dot: peak rate = 4.34e+06 1/s
flat dot: spacing = 1.556 meV
flat dot: peak rate = 1.759e+09 1/s
flat dot: q h at peak = 1.418
SWEEP: spacing meV, l nm, q h; then rates in 1/s:
flat deformation, isotropic deformation, flat piezo, flat hard-wall
  0.1  106.64  0.091 2.57e+07 3.69e+06 9.19e+08 2.57e+07
  0.3   61.57  0.273 1.79e+08 8.23e+03 2.82e+08 1.79e+08
  1.0   33.72  0.912 1.31e+09 1.11e-10 2.90e+07 1.30e+09
  2.0   23.85  1.823 1.51e+09 2.81e-32 7.90e+05 1.29e+09
  5.0   15.08  4.558 1.61e+06 4.33e-99 1.17e+01 3.35e+06
 10.0   10.66  9.116 2.05e-07 6.82e-212 1.02e-13 4.73e+05
NEGLECTED EFFECTS
hard-wall separation, same rms thickness = 11.74 nm
piezo/deformation rate at 1 meV = 2.22 %
thermal phonon number at 4 K, 1 meV = 0.0582
chain-model frequency drop at q for 10 meV = 3.04 %
vertical zero-point energy = 63.2 meV
its share of the band gap = 4.2 %
level broadening hbar*rate/spacing = 8.62e-04
two-phonon virtual energy = 13.13 meV
virtual-state sum / simple amplitude = 1.10
isotropic two-phonon rate, order only = 4e+03 1/s
\end{verbatim}
